# Step control for nonlinear current balance in Voronoi grain networks: a program that tests the result

```python
"""Nonlinear transport through a periodic Voronoi network of semiconductor grains.

Result under test: with fixed boundary charge Q (per area), donor density N and
s = e Q^2/(8 eps N), the current density across a boundary with voltage drop v is
  J = 2 e N vR exp(-(s+kT)/kT - v^2/(16 s kT)) sinh(v/2kT) / (1 + a/(1-q^2)),
  q = v/(4s), a = 2 vR/(mu F0), F0 = e Q/(2 eps), vR = emission velocity.
It rises with v for |v| <= 2s if s > 4kT/3. Continued by its tangent beyond 2s and
put in series with the grain resistance, it gives a network whose current balance
has one solution, found by a damped sparse Newton method from any start.
The term with a is only an interpolation between emission and diffusion.
Each face is treated as one-dimensional. Depletion layers overlap at grain corners
and raise the barrier there, which by itself makes the conductivities printed below
well too high for grains of this size. Randomly placed discrete boundary charges,
also left out of the law, act the other way and raise the emission several times.
Units: V, cm, A/cm2 for the boundary law; nm for the network geometry.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, root
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.spatial import Voronoi

# rough values for a lightly doped SnO2 film
TEMP, MASS, EPS_R = 300.0, 0.27, 12.0
DONORS, MOBILITY = 3e17, 200.0               # cm^-3, cm2/Vs
Q_LOW, Q_HIGH = 1.1e12, 1.7e12               # cm^-2
GRAIN, CLOSEST, THICK = 200.0, 120.0, 100.0  # nm
Q_MEAN = (Q_LOW + Q_HIGH) / 2
e = sc.e
eps = EPS_R * sc.epsilon_0 / 100             # F/cm
SIGMA_GRAIN = e * DONORS * MOBILITY          # S/cm


def thermal_voltage(T):
    return sc.k * T / e


def emission_velocity(T):
    return 100 * np.sqrt(sc.k * T / (2 * np.pi * MASS * sc.m_e))


def band_bending(Q):
    return e * Q**2 / (8 * eps * DONORS)


def boundary_current(v, Q, T=TEMP):
    """Current density and its slope, continued by the tangent past |v| = 2s."""
    kT, vR, s = thermal_voltage(T), emission_velocity(T), band_bending(Q)
    a = 2 * vR / (MOBILITY * e * Q / (2 * eps))
    w = np.clip(v, -2 * s, 2 * s)
    q = w / (4 * s)
    m = 1 - q * q
    pref = e * DONORS * vR * np.exp(-(s + kT) / kT - w * w / (16 * s * kT)) * m / (m + a)
    J = 2 * pref * np.sinh(w / (2 * kT))
    slope = pref * np.cosh(w / (2 * kT)) / kT
    slope = slope - J * (q / (2 * kT) + a * q / (2 * s * m * (m + a)))
    return J + slope * (v - w), slope


def link_current(delta, Q, r, T=TEMP):
    """Boundary in series with grain resistance r (ohm cm2): J, dJ/d(delta), v."""
    lo, hi = np.minimum(delta, 0.0), np.maximum(delta, 0.0)
    v = 0.5 * delta
    for _ in range(100):
        J, g = boundary_current(v, Q, T)
        h = v + r * J - delta
        if np.all(np.abs(h) <= 1e-14 * np.abs(delta)):
            break
        lo, hi = np.where(h < 0, v, lo), np.where(h > 0, v, hi)
        new = v - h / (1 + r * g)
        v = np.where((new >= lo) & (new <= hi), new, 0.5 * (lo + hi))
    return J, g / (1 + r * g), v


def grow_grains(count, rng):
    """Periodic Voronoi cells of random seeds with a least distance."""
    box = GRAIN * np.sqrt(count)
    seeds = rng.random((1, 2)) * box
    while len(seeds) < count:
        trial = rng.random(2) * box
        gap = seeds - trial
        gap -= box * np.round(gap / box)
        if (gap**2).sum(axis=1).min() > CLOSEST**2:
            seeds = np.vstack([seeds, trial])
    shifts = [(0, 0)] + [(a, b) for a in (-1, 0, 1) for b in (-1, 0, 1) if (a, b) != (0, 0)]
    tiled = np.vstack([seeds + box * np.array(sh) for sh in shifts])
    vor = Voronoi(tiled)
    rows = []
    for (p, q), (a, b) in zip(vor.ridge_points, vor.ridge_vertices):
        if p >= count:
            p, q = q, p
        if p >= count or (q >= count and shifts[q // count] < (0, 0)):
            continue
        step = tiled[q] - tiled[p]
        face = np.linalg.norm(vor.vertices[a] - vor.vertices[b])
        rows.append((p, q % count, step[0], step[1], face, shifts[q // count][0]))
    data = np.array(rows)
    i, j = data[:, 0].astype(int), data[:, 1].astype(int)
    k = np.arange(len(data))
    B = csr_matrix((np.r_[np.ones(len(k)), -np.ones(len(k))], (np.r_[k, k], np.r_[i, j])),
                   shape=(len(k), count))
    d = np.hypot(data[:, 2], data[:, 3])
    return SimpleNamespace(count=count, box=box, area=box**2, B=B, step=data[:, 2:4], d=d,
                           L=data[:, 4], wrap=data[:, 5], r=d * 1e-7 / SIGMA_GRAIN)


def linear_conductivity(net, G):
    """Ohmic conductivity in S/cm for link conductances G in S/cm2."""
    Bf, x = net.B[:, 1:], net.step[:, 0]
    W = net.L * G
    u = spsolve((Bf.T @ diags(W) @ Bf).tocsc(), -(Bf.T @ (W * x)))
    return np.sum(W * (Bf @ u + x) * x) / net.area * 1e-7


def newton_network(net, Q, field, start=None, damped=True, max_steps=200):
    """Solve the current balance of all grains; field in kV/cm along x."""
    drive = field * 1e-4 * net.step[:, 0]
    Bf = net.B[:, 1:]

    def state(u):
        delta = net.B @ u + drive
        J, g, v = link_current(delta, Q, net.r)
        return delta, J, g, v, net.B.T @ (net.L * J)

    u = np.zeros(net.count) if start is None else start.copy()
    scale = np.linalg.norm(net.L * link_current(drive, Q, net.r)[0])
    now = state(u)
    history = [np.linalg.norm(now[4]) / scale]
    while history[-1] > 1e-11 and len(history) <= max_steps:
        K = (Bf.T @ diags(net.L * now[2]) @ Bf).tocsc()
        p = np.r_[0.0, spsolve(K, -now[4][1:])]
        t = 1.0
        while True:
            trial = state(u + t * p)
            size = np.linalg.norm(trial[4]) / scale
            if not damped or size <= (1 - 1e-4 * t) * history[-1]:
                break
            t /= 2
            assert t > 1e-10, "line search failed"
        u, now = u + t * p, trial
        history.append(size)
    delta, J, g, v, res = now
    mean = np.sum(net.L * J * net.step[:, 0]) / net.area
    return SimpleNamespace(J=mean, link=J, v=v, delta=delta, history=history)


def half_power_share(net, sol):
    power = np.sort(net.L * sol.link * sol.v)[::-1]
    return (np.searchsorted(np.cumsum(power), power.sum() / 2) + 1) / len(power)


kT, vR = thermal_voltage(TEMP), emission_velocity(TEMP)

# ---- boundary law against Poisson's equation and quadrature ----
debye = np.sqrt(eps * kT / (e * DONORS)) * 1e7   # nm


def reach(x, y):
    return y[0] - 0.9


reach.terminal = True
ode = solve_ivp(lambda x, y: [y[1], kT / debye**2 * (1 - np.exp(-y[0] / kT))], (0, 1000),
                [1e-4 * kT, 1e-4 * kT / debye], events=reach, rtol=1e-9, atol=1e-13,
                dense_output=True)
xs = np.linspace(0, ode.t[-1], 8001)
phis, fields = ode.sol(xs)
excess = cumulative_trapezoid(np.exp(phis / kT) - 1, xs, initial=0) * 1e-7   # cm


def poisson_current(v, Q):
    total = e * Q / eps * 1e-7
    top = np.interp(total / 2, fields, phis)
    left = brentq(lambda f: np.interp(f, phis, fields) + np.interp(f + v, phis, fields) - total,
                  1e-4, top)
    right = left + v
    slow = [np.interp(f, phis, excess) * np.exp(-f / kT) / (MOBILITY * kT) for f in (left, right)]
    return e * DONORS * (np.exp(-left / kT) - np.exp(-right / kT)) / (1 / vR + sum(slow))


def law_error(v, Q):
    return boundary_current(v, Q)[0] / poisson_current(v, Q) - 1


F0 = e * Q_MEAN / (2 * eps)                      # V/cm
phi_top = np.interp(F0 * 1e-7, fields, phis)
s_mean = band_bending(Q_MEAN)
assert abs(phi_top - s_mean - kT) < 0.01 * kT
err_mean, err_weak = law_error(0.05, Q_MEAN), law_error(0.05, Q_LOW)
err_strong = law_error(0.05, 2 * Q_MEAN)
assert abs(err_mean) < 0.08 and abs(err_weak) < 0.25 and abs(err_strong) < 0.01


# ---- monotonic range, and loss of monotonicity outside it ----
def two_sided_current(v, Q):
    """Same physics written with the two barriers and the two fields."""
    s, F = band_bending(Q), e * Q / (2 * eps)
    q = v / (4 * s)
    left = kT + s * (1 - q)**2
    resist = 1 / vR + 1 / (MOBILITY * F * (1 - q)) + 1 / (MOBILITY * F * (1 + q))
    return e * DONORS * (np.exp(-left / kT) - np.exp(-(left + v) / kT)) / resist


Q_edge = np.sqrt(1.34 * kT * 8 * eps * DONORS / e)
for Q in (Q_edge, Q_LOW, Q_HIGH):
    scan = np.linspace(-2, 2, 2001) * band_bending(Q)
    assert np.all(np.diff(two_sided_current(scan, Q)) > 0)
assert two_sided_current(3.92 * s_mean, Q_MEAN) < two_sided_current(3.6 * s_mean, Q_MEAN)

# ---- geometry ----
rng = np.random.default_rng(7)
net = grow_grains(400, rng)
Q = rng.uniform(Q_LOW, Q_HIGH, len(net.d))
normal = net.step / net.d[:, None]
assert np.abs(net.B.T @ (net.L[:, None] * normal)).max() < 1e-7 * GRAIN
tensor = (net.L * net.d * normal.T) @ normal / net.area
assert np.allclose(tensor, np.eye(2), atol=1e-9)
assert abs(linear_conductivity(net, 1 / net.r) / SIGMA_GRAIN - 1) < 1e-9

# ---- link slopes by finite differences ----
probe = rng.uniform(-0.6, 0.6, len(Q))
h = 1e-5
numeric = (link_current(probe + h, Q, net.r)[0] - link_current(probe - h, Q, net.r)[0]) / (2 * h)
assert np.allclose(numeric, link_current(probe, Q, net.r)[1], rtol=1e-3)

# ---- reduced Newton against the unreduced equations and a general root finder ----
small = grow_grains(25, rng)
Qs = rng.uniform(Q_LOW, Q_HIGH, len(small.d))
drive_s = 2e-4 * small.step[:, 0]
J_ref = np.abs(two_sided_current(drive_s, Qs)).mean()


def unreduced(z):
    u, v = np.r_[0.0, z[:24]] * kT, z[24:] * kT
    J = two_sided_current(v, Qs)
    balance = (small.B.T @ (small.L * J))[1:] / (small.L.mean() * J_ref)
    return np.r_[balance, (v + small.r * J - small.B @ u - drive_s) / kT]


general = root(unreduced, np.zeros(24 + len(Qs)), tol=1e-11)
assert np.abs(general.fun).max() < 1e-8
J_general = np.sum(small.L * two_sided_current(general.x[24:] * kT, Qs) * small.step[:, 0]) / small.area
assert abs(newton_network(small, Qs, 2.0).J / J_general - 1) < 1e-6


# ---- ohmic limit, bounds, temperature, samples ----
def ohmic_links(net, Q, T=TEMP):
    g = boundary_current(np.zeros(len(Q)), Q, T)[1]
    return g / (1 + net.r * g)


G0 = ohmic_links(net, Q)
sigma0 = linear_conductivity(net, G0)
upper = np.sum(net.L * G0 * net.step[:, 0]**2) / net.area * 1e-7
lower = 1e-7 * net.area / np.sum(net.L * normal[:, 0]**2 / G0)
assert lower < sigma0 < upper
sigma_ideal = linear_conductivity(net, boundary_current(np.zeros(len(Q)), Q)[1])
Q_same = np.full(len(Q), Q_MEAN)
sigma_same = linear_conductivity(net, ohmic_links(net, Q_same))
sigma_warm = linear_conductivity(net, ohmic_links(net, Q, TEMP + 10))
activation = np.log(sigma_warm / sigma0) / (1 / kT - 1 / thermal_voltage(TEMP + 10))
samples = [sigma0]
for _ in range(7):
    other = grow_grains(400, rng)
    samples.append(linear_conductivity(other, ohmic_links(other, rng.uniform(Q_LOW, Q_HIGH, len(other.d)))))
weak_field = newton_network(net, Q, 0.001)
assert abs(weak_field.J / (sigma0 * 1.0) - 1) < 1e-4   # 0.001 kV/cm = 1 V/cm

# ---- nonlinear runs ----
runs = {f: newton_network(net, Q, f) for f in (1.0, 2.0, 3.0)}
for f, sol in runs.items():
    seam = np.sum(net.L * sol.link * net.wrap) / net.box
    heat = np.sum(net.L * sol.link * sol.delta) / net.area
    assert abs(seam / sol.J - 1) < 1e-8 and abs(heat / (sol.J * f * 1e-4) - 1) < 1e-8
    assert np.max(np.abs(sol.v) / (4 * band_bending(Q))) < 0.5
    for r0, r1 in zip(sol.history, sol.history[1:]):
        assert r0 > 1e-3 or r1 < max(10 * r0**1.5, 1e-11)
top_run = runs[3.0]
q_max = np.max(np.abs(top_run.v) / (4 * band_bending(Q)))
same_run = newton_network(net, Q_same, 3.0)
bad = rng.normal(0, 0.3, net.count)
rescued = newton_network(net, Q, 3.0, start=bad)
assert rescued.history[-1] <= 1e-11 and abs(rescued.J / top_run.J - 1) < 1e-8
plain = newton_network(net, Q, 3.0, start=bad, damped=False, max_steps=60)


# ---- size of neglected effects ----
def transmission(V, E, dx):
    """Wave transmission through V (eV) on a grid of spacing dx (nm)."""
    c = 2 * MASS * sc.m_e * e / sc.hbar**2 * 1e-18 * dx**2
    theta = np.arccos(1 - c * E / 2)
    after, here = np.exp(1j * theta), np.ones(len(E), complex)
    for pot in V[::-1]:
        after, here = here, (2 + c * (pot - E)) * here - after
    return 1 / np.abs((after - here * np.exp(-1j * theta)) / (2j * np.sin(theta)))**2


dx = 0.05
E = np.linspace(1e-3, phi_top + 14 * kT, 500)
grid = np.arange(-60, 60 + dx / 2, dx)
k = np.sqrt(2 * MASS * sc.m_e * e * E) / sc.hbar * 1e-9
k0 = np.sqrt(2 * MASS * sc.m_e * e * 0.15) / sc.hbar * 1e-9
num = np.sinh(np.pi * k * 4)**2
known = num / (num + np.cosh(np.pi / 2 * np.sqrt(4 * (k0 * 4)**2 - 1))**2)
assert np.abs(transmission(0.15 / np.cosh(grid / 4)**2, E, dx) - known).max() < 5e-3
x_top = np.interp(phi_top, phis, xs)
grid = np.arange(-x_top, x_top, dx)
barrier = np.interp(x_top - np.abs(grid), xs, phis)
quantum = trapezoid(np.exp(-(E - phi_top) / kT) * transmission(barrier, E, dx), E) / kT

Nc = 2 * (MASS * sc.m_e * sc.k * TEMP / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


def fermi_density(eta):
    return Nc * 2 / np.sqrt(np.pi) * quad(lambda y: 2 * y * y / (1 + np.exp(y * y - eta)), 0, 8)[0]


eta = brentq(lambda z: fermi_density(z) - DONORS, -10, 3)
degeneracy = Nc * np.exp(eta) / DONORS
c = 2 * DONORS / Nc * np.exp(0.03 / kT)          # donor depth 0.03 eV, rough
ionised = (np.sqrt(1 + 4 * c) - 1) / (2 * c)
width = Q_MEAN / (2 * DONORS)                    # cm
ripple = e / (4 * np.pi * eps * width) * np.sqrt(DONORS * width**3 + Q_MEAN * width**2)
v_rms = np.sqrt(np.mean(top_run.v**2))
refill = np.exp(v_rms / (2 * kT) - v_rms**2 / (16 * s_mean * kT))
heat_flux = top_run.J * 3e3 * THICK * 1e-7       # W/cm2
radius = net.box * 1e-7 / np.sqrt(np.pi)
warming = 8 * heat_flux * radius / (3 * np.pi * 0.014)   # glass, 0.014 W/cmK, rough

print(f"temperature {TEMP:.0f} K, kT {kT*1e3:.2f} meV, mass {MASS} m_e, permittivity {EPS_R}")
print(f"donors {DONORS:.1e} cm^-3, grain mobility {MOBILITY:.0f} cm2/Vs, grain conductivity {SIGMA_GRAIN:.2f} S/cm")
print(f"boundary charge {Q_LOW:.1e} to {Q_HIGH:.1e} cm^-2, mean {Q_MEAN:.1e} cm^-2")
print(f"s for lowest, mean, highest charge: {band_bending(Q_LOW):.4f} {s_mean:.4f} {band_bending(Q_HIGH):.4f} eV")
print(f"smallest s allowed by the monotonicity condition: {4*kT/3:.4f} eV")
print(f"mean-charge barrier: s+kT {s_mean+kT:.4f} eV, from Poisson integration {phi_top:.4f} eV")
print(f"emission velocity {vR:.3e} cm/s, peak field F0 {F0*1e-6:.4f} MV/cm, a {2*vR/(MOBILITY*F0):.3f}")
print(f"boundary law minus quadrature at 0.05 V, lowest charge: {100*err_weak:+.2f} %")
print(f"  the same, mean charge: {100*err_mean:+.2f} %; twice the mean charge: {100*err_strong:+.2f} %")
print(f"network: {net.count} grains, {len(net.d)} boundaries, box {net.box:.0f} nm, thickness {THICK:.0f} nm")
print(f"seed distance: least {net.d.min():.0f} nm, mean {net.d.mean():.0f} nm")
print(f"ohmic conductivity {sigma0:.4f} S/cm, effective mobility {sigma0/(e*DONORS):.2f} cm2/Vs")
print(f"  lower and upper bounds {lower:.4f} {upper:.4f} S/cm")
print(f"  with perfectly conducting grains {sigma_ideal:.4f} S/cm")
print(f"  with all boundaries at the mean charge {sigma_same:.4f} S/cm")
print(f"  eight samples: mean {np.mean(samples):.4f}, standard deviation {np.std(samples, ddof=1):.4f} S/cm")
print(f"activation energy between {TEMP:.0f} and {TEMP+10:.0f} K: {activation:.4f} eV")
print(f"share of boundaries giving half the boundary heat, ohmic: {100*half_power_share(net, weak_field):.1f} %")
for f, sol in runs.items():
    print(f"field {f:.0f} kV/cm: J {sol.J:.1f} A/cm2, J/(E sigma0) {sol.J/(f*1e3*sigma0):.4f}, Newton steps {len(sol.history)-1}")
print(f"3 kV/cm, all boundaries at mean charge: J/(E sigma0) {same_run.J/(3e3*sigma_same):.4f}")
print(f"share of boundaries giving half the boundary heat, 3 kV/cm: {100*half_power_share(net, top_run):.1f} %")
print(f"3 kV/cm: rms drop {v_rms*1e3:.1f} mV, largest drop {np.abs(top_run.v).max()*1e3:.1f} mV, largest v/4s {q_max:.3f}")
print("relative residuals at 3 kV/cm: " + " ".join(f"{x:.1e}" for x in top_run.history))
print(f"random start of 0.3 V: damped Newton {len(rescued.history)-1} steps, residual {rescued.history[-1]:.1e}")
print(f"  undamped Newton {len(plain.history)-1} steps, residual {plain.history[-1]:.1e}")
print("neglected effects:")
print(f"  quantum over classical emission, mean barrier: {quantum:.3f}")
print(f"  degeneracy factor on emission at fixed barrier: {degeneracy:.3f} (Nc {Nc:.2e} cm^-3)")
print(f"  ionised donor fraction for a rough depth of 0.03 eV: {ionised:.3f}")
print(f"  emission velocity ratio for rough masses 0.23 and 0.30: {np.sqrt(0.30/0.23):.3f}")
print(f"  discrete charges, without the strong potential near each trap (far too low): ripple {ripple*1e3:.1f} meV, emission factor {np.exp(ripple**2/(2*kT**2)):.2f}")
print(f"  fixed charge over pinned barrier emission at the rms drop: {refill:.2f}")
print(f"  heat flux at 3 kV/cm {heat_flux:.1f} W/cm2, warming of a patch of box size on glass {warming:.2f} K")
print(f"  bound on peak boundary field for evenly spread charge, away from grain corners {e*Q_HIGH/(2*eps)*(1+q_max)*1e-6:.3f} MV/cm")
print(f"  bound on depletion width away from grain corners (at corners the layers overlap) {Q_HIGH/(2*DONORS)*(1+q_max)*1e7:.1f} nm, least half seed distance {net.d.min()/2:.1f} nm")
print("checks complete")
```

It prints:

```
temperature 300 K, kT 25.85 meV, mass 0.27 m_e, permittivity 12.0
donors 3.0e+17 cm^-3, grain mobility 200 cm2/Vs, grain conductivity 9.61 S/cm
boundary charge 1.1e+12 to 1.7e+12 cm^-2, mean 1.4e+12 cm^-2
s for lowest, mean, highest charge: 0.0760 0.1231 0.1816 eV
smallest s allowed by the monotonicity condition: 0.0345 eV
mean-charge barrier: s+kT 0.1490 eV, from Poisson integration 0.1489 eV
emission velocity 5.177e+06 cm/s, peak field F0 0.1056 MV/cm, a 0.490
boundary law minus quadrature at 0.05 V, lowest charge: +1.44 %
  the same, mean charge: +3.98 %; twice the mean charge: +0.57 %
network: 400 grains, 1200 boundaries, box 4000 nm, thickness 100 nm
seed distance: least 120 nm, mean 224 nm
ohmic conductivity 0.3936 S/cm, effective mobility 8.19 cm2/Vs
  lower and upper bounds 0.1812 0.5801 S/cm
  with perfectly conducting grains 0.4291 S/cm
  with all boundaries at the mean charge 0.4172 S/cm
  eight samples: mean 0.4131, standard deviation 0.0150 S/cm
activation energy between 300 and 310 K: 0.0947 eV
share of boundaries giving half the boundary heat, ohmic: 14.8 %
field 1 kV/cm: J 401.7 A/cm2, J/(E sigma0) 1.0207, Newton steps 4
field 2 kV/cm: J 848.0 A/cm2, J/(E sigma0) 1.0772, Newton steps 4
field 3 kV/cm: J 1370.0 A/cm2, J/(E sigma0) 1.1603, Newton steps 4
3 kV/cm, all boundaries at mean charge: J/(E sigma0) 1.1201
share of boundaries giving half the boundary heat, 3 kV/cm: 15.3 %
3 kV/cm: rms drop 51.3 mV, largest drop 138.8 mV, largest v/4s 0.266
relative residuals at 3 kV/cm: 1.0e+00 6.1e-02 8.2e-04 7.2e-07 1.1e-12
random start of 0.3 V: damped Newton 7 steps, residual 4.4e-16
  undamped Newton 7 steps, residual 4.4e-16
neglected effects:
  quantum over classical emission, mean barrier: 1.514
  degeneracy factor on emission at fixed barrier: 1.031 (Nc 3.52e+18 cm^-3)
  ionised donor fraction for a rough depth of 0.03 eV: 0.719
  emission velocity ratio for rough masses 0.23 and 0.30: 1.142
  discrete charges, without the strong potential near each trap (far too low): ripple 17.4 meV, emission factor 1.25
  fixed charge over pinned barrier emission at the rms drop: 2.56
  heat flux at 3 kV/cm 41.1 W/cm2, warming of a patch of box size on glass 0.56 K
  bound on peak boundary field for evenly spread charge, away from grain corners 0.162 MV/cm
  bound on depletion width away from grain corners (at corners the layers overlap) 35.9 nm, least half seed distance 60.0 nm
checks complete
```
